# Periodic Energy of a Charged Sheet in a Uniform Background: a program that tests the result

```python
"""
Result under test: a sheet of charge density sigma, repeated with period L and
neutralised by a uniform background, has electrostatic energy per area
    W/A = sigma^2 L / (24 eps0).
Also tested: corrections from finite thickness, lateral structure and a
polarisable slab, and the onset of electron spill into the vacuum.
Units inside: lengths nm, charges e, energies eV; K = e/eps0 in V nm.
All potentials are periodic, so the mean electric field is zero.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

K = const.e / const.epsilon_0 * 1e9
HBAR2_M = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2

# Example inputs (rough regime of a charged silicon surface cell)
side = 1.5
area = side**2
sigma = 1.0 / area
height = 4.0
smear = 0.1          # standard deviation of a Gaussian charge, nm
slab = 1.0           # slab thickness, nm
eps_r = 12.0
gap = 1.1            # eV
binding = 4.0        # eV
temperature = 900.0  # K


def thin_energy(L):
    """Derived energy per area of the thin sheet, eV/nm^2."""
    return K * sigma**2 * L / 24


# --- Thin sheet: Fourier definition, potential and field energy ---
modes = np.arange(1, 200001)
fourier_energy = K * sigma**2 / height * np.sum(
    (height / (2 * np.pi * modes))**2)
assert abs(fourier_energy / thin_energy(height) - 1) < 1e-5  # series tail

z = np.linspace(0, height, 1601)
kernel = np.zeros_like(z)
for n in range(1, 4001):
    wave = 2 * np.pi * n / height
    kernel += 2 * np.cos(wave * z) / (height * wave**2)
closed_kernel = height / 12 - z / 2 + z**2 / (2 * height)
assert np.max(abs(kernel - closed_kernel)) < 1e-4 * height
potential = K * sigma * kernel
step = z[1] - z[0]
field = -np.diff(potential) / step
field_energy = np.sum(field**2) * step / (2 * K)
assert abs(field_energy / thin_energy(height) - 1) < 1e-3
midpoints = (z[1:] + z[:-1]) / 2
field_formula = K * sigma / 2 * (1 - 2 * midpoints / height)
inner = slice(20, -20)  # series truncation rounds the jump at the sheet
assert np.max(abs(field - field_formula)[inner]) < 0.01 * K * sigma / 2
drop = potential[0] - potential[800]
assert abs(drop / (K * sigma * height / 8) - 1) < 1e-3

# Gaussian-unit form, pi sigma^2 / 6, compared with the SI slope
sigma_esu = sigma * 1e14 * const.e * const.c * 10
slope_cgs = np.pi * sigma_esu**2 / 6                     # erg/cm^3
slope_si = fourier_energy / height * const.e * 1e27      # J/m^3
assert abs(slope_cgs / (10 * slope_si) - 1) < 1e-5

# --- Finite asymmetric profile, wider than half the cell ---
width, short_L = 1.2, 1.5
zp = (np.arange(1200) + 0.5) * width / 1200
weight = zp**2 * (width - zp)
weight /= weight.sum()
profile_energy = 0.0
for n in range(1, 401):
    wave = 2 * np.pi * n / short_L
    amplitude = np.sum(weight * np.exp(-1j * wave * zp))
    profile_energy += K * sigma**2 / short_L * abs(amplitude)**2 / wave**2
mean_distance = weight @ abs(zp[:, None] - zp[None, :]) @ weight
variance = weight @ zp**2 - (weight @ zp)**2
profile_formula = K * sigma**2 * (
    short_L / 24 - mean_distance / 4 + variance / (2 * short_L))
assert abs(profile_energy / profile_formula - 1) < 1e-4


# --- Lateral structure: lattice of Gaussian charges in three dimensions ---
def lattice_energy(L):
    """Energy per cell from the full reciprocal-space sum."""
    cutoff = 7 / smear
    nx = np.arange(-int(cutoff * side / (2 * np.pi)) - 1,
                   int(cutoff * side / (2 * np.pi)) + 2)
    nz = np.arange(-int(cutoff * L / (2 * np.pi)) - 1,
                   int(cutoff * L / (2 * np.pi)) + 2)
    kx = 2 * np.pi * nx / side
    kz = 2 * np.pi * nz / L
    k2 = (kx[:, None, None]**2 + kx[None, :, None]**2
          + kz[None, None, :]**2).ravel()
    k2 = k2[k2 > 1e-12]
    return K / (2 * area * L) * np.sum(np.exp(-smear**2 * k2) / k2)


def image_energy(L):
    """Derived lateral image term per cell."""
    n = np.arange(-8, 9)
    k = 2 * np.pi / side * np.hypot(n[:, None], n[None, :]).ravel()
    k = k[k > 0]
    return K / (2 * area) * np.sum(1 / (k * np.expm1(k * L)))


def smeared_energy(L):
    """Derived laterally averaged energy per cell for Gaussian charges."""
    return K / area * (L / 24 - smear / (2 * np.sqrt(np.pi))
                       + smear**2 / (2 * L))


change_sum = lattice_energy(3.0) - lattice_energy(1.5)
change_formula = (smeared_energy(3.0) + image_energy(3.0)
                  - smeared_energy(1.5) - image_energy(1.5))
assert abs(image_energy(1.5)) > 1e-3
assert abs(change_sum - change_formula) < 1e-6


# --- Polarisable slab with the charged sheet on one face ---
def solve_slab(L, nodes=4000):
    """Finite-volume Poisson solution: energy per cell and slab voltage."""
    h = L / nodes
    edge = int(round(slab / h))
    assert abs(edge * h - slab) < 1e-9
    permittivity = np.ones(nodes)
    permittivity[:edge] = eps_r
    i = np.arange(nodes)
    j = (i + 1) % nodes
    c = permittivity / (K * h)
    matrix = coo_matrix(
        (np.concatenate([c, c, -c, -c]),
         (np.concatenate([i, j, i, j]), np.concatenate([i, j, j, i]))),
        shape=(nodes, nodes)).tocsc()
    charge = np.full(nodes, -sigma / nodes)
    charge[0] += sigma
    phi = np.zeros(nodes)
    phi[1:] = spsolve(matrix[1:, 1:], charge[1:])
    return area * 0.5 * charge @ phi, phi[0] - phi[edge]


def slab_formula(L):
    """Derived energy per cell with the dielectric slab."""
    eta = 1 - 1 / eps_r
    i1 = sigma * (slab / 2 - slab**2 / (2 * L))
    i2 = sigma**2 * (slab / 4 - slab**2 / (2 * L) + slab**3 / (3 * L**2))
    return area * K / 2 * (sigma**2 * L / 12 - eta * i2
                           - eta**2 * i1**2 / (L - eta * slab))


heights = [4.0, 8.0, 16.0, 40.0, 80.0]
solutions = [solve_slab(L) for L in heights]
slab_energies = np.array([s[0] for s in solutions])
for L, energy in zip(heights, slab_energies):
    assert abs(energy / slab_formula(L) - 1) < 1e-5
slopes = np.diff(slab_energies) / np.diff(heights)
ideal_slope = area * thin_energy(1.0)
assert abs(slopes[-1] / ideal_slope - 1) < 2e-3  # remaining 1/L terms
offset_limit = -(1 - 1 / eps_r) * area * K * sigma**2 * slab / 8
offset_80 = slab_energies[-1] - ideal_slope * heights[-1]
assert abs(offset_80 / offset_limit - 1) < 0.03  # remaining 1/L terms
slab_voltage = solutions[0][1]
assert slab_voltage < gap


# --- Electron well in mid-vacuum for a negative sheet ---
def zero_point(L):
    return 0.5 * np.sqrt(HBAR2_M * K * sigma / L)


well = potential[1:-1] - potential[800]
levels = eigh_tridiagonal(
    HBAR2_M / step**2 + well,
    np.full(len(well) - 1, -HBAR2_M / (2 * step**2)),
    eigvals_only=True, select="i", select_range=(0, 0))
assert abs(levels[0] / zero_point(height) - 1) < 0.01
spill_classical = 8 * binding / (K * sigma)
spill_height = brentq(
    lambda L: K * sigma * L / 8 - zero_point(L) - binding, 1.0, 20.0)

# --- Worked numbers ---
cell_energy = area * thin_energy(height)
thermal = const.k * temperature / const.e
print(f"Surface cell side: {side:.2f} nm")
print(f"Surface cell area: {area:.3f} nm^2")
print(f"e/eps0: {K:.4f} V nm")
print(f"Charge density: {sigma:.4f} e/nm^2")
print(f"Charge density: {sigma * const.e * 1e20:.3f} uC/cm^2")
print(f"Cell height: {height:.2f} nm")
print(f"Slope per area: {thin_energy(1.0):.5f} eV/nm^3")
print(f"Slope per surface cell: {ideal_slope:.5f} eV/nm")
print(f"Thin-sheet energy per area: {thin_energy(height):.5f} eV/nm^2")
print(f"Same energy per area: {thin_energy(height)*const.e*1e18:.5f} J/m^2")
print(f"Thin-sheet energy per surface cell: {cell_energy:.4f} eV")
print(f"Fourier sum per surface cell: {area * fourier_energy:.4f} eV")
print(f"Numerical field energy per cell: {area * field_energy:.4f} eV")
print(f"Field beside thin sheet: {10 * K * sigma / 2:.2f} MV/cm")
print(f"Potential drop to mid-vacuum: {K * sigma * height / 8:.4f} V")
print(f"Rough growth temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal:.4f} eV")
print(f"Thin-sheet energy / kT: {cell_energy / thermal:.1f}")
print(f"Gaussian charge width (std dev): {smear:.2f} nm")
print(f"Smearing constant: {-K/area*smear/(2*np.sqrt(np.pi)):.4f} eV")
print(f"Smearing 1/L term: {K/area*smear**2/(2*height):.5f} eV")
print(f"Lateral image term at 1.5 nm: {image_energy(1.5):.5f} eV")
print(f"Lateral image term at 4 nm: {image_energy(height):.2e} eV")
print(f"3D sum, energy change 1.5 to 3 nm: {change_sum:.6f} eV")
print(f"Formula, energy change 1.5 to 3 nm: {change_formula:.6f} eV")
print(f"Slab thickness: {slab:.2f} nm")
print(f"Rough relative permittivity: {eps_r:.1f}")
for L, energy in zip(heights, slab_energies):
    print(f"Energy with slab, L = {L:.0f} nm: {energy:.4f} eV")
for k, slope in enumerate(slopes):
    print(f"Slope with slab, {heights[k]:.0f} to {heights[k+1]:.0f} nm: "
          f"{slope:.5f} eV/nm")
print(f"Slab polarisation shift at 4 nm: "
      f"{slab_energies[0] - cell_energy:.4f} eV")
print(f"Slab polarisation shift at 80 nm: {offset_80:.4f} eV")
print(f"Slab polarisation shift, limit: {offset_limit:.4f} eV")
print(f"Voltage across slab at 4 nm: {slab_voltage:.4f} V")
print(f"Rough band gap: {gap:.2f} eV")
print(f"Rough electron binding: {binding:.2f} eV")
print(f"Well zero-point energy, formula: {zero_point(height):.4f} eV")
print(f"Well zero-point energy, diagonalised: {levels[0]:.4f} eV")
print(f"Spill height without zero-point energy: {spill_classical:.3f} nm")
print(f"Spill height with zero-point energy: {spill_height:.3f} nm")
print("verified")
```

It prints:

```
Surface cell side: 1.50 nm
Surface cell area: 2.250 nm^2
e/eps0: 18.0951 V nm
Charge density: 0.4444 e/nm^2
Charge density: 7.121 uC/cm^2
Cell height: 4.00 nm
Slope per area: 0.14893 eV/nm^3
Slope per surface cell: 0.33509 eV/nm
Thin-sheet energy per area: 0.59572 eV/nm^2
Same energy per area: 0.09545 J/m^2
Thin-sheet energy per surface cell: 1.3404 eV
Fourier sum per surface cell: 1.3404 eV
Numerical field energy per cell: 1.3400 eV
Field beside thin sheet: 40.21 MV/cm
Potential drop to mid-vacuum: 4.0211 V
Rough growth temperature: 900 K
Thermal energy kT: 0.0776 eV
Thin-sheet energy / kT: 17.3
Gaussian charge width (std dev): 0.10 nm
Smearing constant: -0.2269 eV
Smearing 1/L term: 0.01005 eV
Lateral image term at 1.5 nm: 0.00757 eV
Lateral image term at 4 nm: 2.03e-07 eV
3D sum, energy change 1.5 to 3 nm: 0.481683 eV
Formula, energy change 1.5 to 3 nm: 0.481683 eV
Slab thickness: 1.00 nm
Rough relative permittivity: 12.0
Energy with slab, L = 4 nm: 0.6487 eV
Energy with slab, L = 8 nm: 1.8791 eV
Energy with slab, L = 16 nm: 4.5012 eV
Energy with slab, L = 40 nm: 12.5070 eV
Energy with slab, L = 80 nm: 25.8985 eV
Slope with slab, 4 to 8 nm: 0.30760 eV/nm
Slope with slab, 8 to 16 nm: 0.32776 eV/nm
Slope with slab, 16 to 40 nm: 0.33358 eV/nm
Slope with slab, 40 to 80 nm: 0.33479 eV/nm
Slab polarisation shift at 4 nm: -0.6917 eV
Slab polarisation shift at 80 nm: -0.9091 eV
Slab polarisation shift, limit: -0.9215 eV
Voltage across slab at 4 nm: 0.3260 V
Rough band gap: 1.10 eV
Rough electron binding: 4.00 eV
Well zero-point energy, formula: 0.1957 eV
Well zero-point energy, diagonalised: 0.1957 eV
Spill height without zero-point energy: 3.979 nm
Spill height with zero-point energy: 4.170 nm
verified
```
